# Film modulus and thermal expansion from curvature on two substrates: a program that tests the result

```python
"""Two-substrate curvature method for a thin film.

Result under test: a film of biaxial modulus M_f and thermal expansion a_f, on
two wafers of known expansions a_1 != a_2, has stress slopes S_i = M_f (a_i - a_f),
where S_i = M_i h_i^2 (d kappa_i / dT) / (6 h_f).  Hence
    M_f = (S_1 - S_2) / (a_1 - a_2),  a_f = (a_2 S_1 - a_1 S_2) / (S_1 - S_2).
M_i, h_i: wafer biaxial modulus and thickness; h_f: film thickness;
kappa_i: curvature, positive when a tensile film is on the concave side.
Synthetic curvatures come from a laminate calculation with full cubic stiffness,
which uses none of the formulas above.  SI units inside; inputs are rough values.
"""
import numpy as np
from scipy import constants as const

SI = dict(c11=166e9, c12=64e9, c44=80e9, alpha=3.0e-6, conductivity=110.0)
GAAS = dict(c11=119e9, c12=54e9, c44=59e9, alpha=6.0e-6, conductivity=35.0)
H_SUB, H_FILM = 500e-6, 1e-6
M_FILM, A_FILM, NU_FILM = 10e9, 12e-6, 0.25
T_DEP, STRAIN_DEP = 675.0, 2e-3      # temperature and elastic strain at deposition
TEMPS = np.linspace(300.0, 450.0, 16)
T_ROOM, T_MID = TEMPS[0], TEMPS.mean()
SPAN = TEMPS[-1] - TEMPS[0]
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(3)


def plane_stiffness(c11, c12, c44):
    """In-plane stiffness after the out-of-plane stresses are set to zero."""
    full = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    full[:3, :3] += c12
    p, o = [0, 1, 5], [2, 3, 4]
    relax = np.linalg.solve(full[np.ix_(o, o)], full[np.ix_(o, p)])
    return full[np.ix_(p, p)] - full[np.ix_(p, o)] @ relax


def film_stiffness(modulus):
    young = modulus * (1 - NU_FILM)
    d = (1 + NU_FILM) * (1 - 2 * NU_FILM)
    return plane_stiffness(young * (1 - NU_FILM) / d, young * NU_FILM / d,
                           young / (2 * (1 + NU_FILM)))


def wafer_stiffness(wafer):
    return plane_stiffness(wafer["c11"], wafer["c12"], wafer["c44"])


def laminate_curvature(q_sub, q_film, h_film, free_back, free_front, free_film):
    """Curvatures (xx, yy, xy) from zero net force and zero net moment.

    Total strain is e0 - u k, with u the height divided by wafer thickness.
    free_*: stress-free strains at wafer back, wafer front and in the film.
    """
    system, load = np.zeros((6, 6)), np.zeros(6)
    eta = h_film / H_SUB
    for low, high, q, f_low, f_high in (
            (-0.5, 0.5, q_sub, free_back, free_front),
            (0.5, 0.5 + eta, q_film, free_film, free_film)):
        for x, w in zip(GAUSS_X, GAUSS_W):
            t = (1 + x) / 2
            u = low + (high - low) * t
            wq = 0.5 * w * (high - low) * q
            force = wq @ np.array([1.0, 1.0, 0.0]) * (f_low + (f_high - f_low) * t)
            system += np.block([[wq, -u * wq], [u * wq, -u * u * wq]])
            load += np.concatenate([force, u * force])
    return np.linalg.solve(system, load)[3:] / H_SUB


def simulate(wafer, modulus=M_FILM, expansion=A_FILM, h_film=H_FILM,
             film_tc=0.0, wafer_tc=0.0, drift=0.0, emissivity=0.0):
    """Curvature at every temperature; the last four arguments disturb the model."""
    out = []
    for temp in TEMPS:
        m_now = modulus * (1 + film_tc * (temp - T_MID))
        q_sub = wafer_stiffness(wafer) * (1 + wafer_tc * (temp - T_MID))
        flux = emissivity * const.Stefan_Boltzmann * (temp**4 - T_ROOM**4)
        hotter = flux * H_SUB / wafer["conductivity"]
        front = wafer["alpha"] * (temp - T_DEP)
        film = (expansion * (temp - T_DEP) - STRAIN_DEP
                - drift * (temp - T_ROOM) / m_now)
        k = laminate_curvature(q_sub, film_stiffness(m_now), h_film,
                               front + wafer["alpha"] * hotter, front, film)
        out.append(k[0])
    return np.array(out)


def wafer_modulus(wafer):
    return wafer["c11"] + wafer["c12"] - 2 * wafer["c12"]**2 / wafer["c11"]


def stoney_stress(wafer, curvature):
    return wafer_modulus(wafer) * H_SUB**2 * curvature / (6 * H_FILM)


def slope(values):
    return np.polyfit(TEMPS - T_MID, values, 1)[0]


def invert(s1, s2, a1=SI["alpha"], a2=GAAS["alpha"]):
    return (s1 - s2) / (a1 - a2), (a2 * s1 - a1 * s2) / (s1 - s2)


def infer(k_si, k_gaas, **known):
    return invert(slope(stoney_stress(SI, k_si)),
                  slope(stoney_stress(GAAS, k_gaas)), **known)


def infer_disturbed(**change):
    return infer(simulate(SI, **change), simulate(GAAS, **change))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def show_pair(label, pair):
    print(f"{label}: M_f {pair[0] / 1e9:.3f} GPa, a_f {pair[1] * 1e6:.3f} ppm/K")


# Closed bilayer formula against the laminate, including a very thick film.
for wafer in (SI, GAAS):
    ms = wafer_modulus(wafer)
    for hf in (H_FILM, 0.5 * H_SUB):
        k = laminate_curvature(wafer_stiffness(wafer), film_stiffness(M_FILM),
                               hf, 0.0, 0.0, -1e-3)
        total = hf + H_SUB
        bending = (M_FILM * hf**3 + ms * H_SUB**3) / (6 * total)
        closed = 1e-3 / (total / 2 + bending * (1 / (M_FILM * hf) + 1 / (ms * H_SUB)))
        assert np.isclose(k[0], closed, rtol=1e-8)
        assert np.isclose(k[0], k[1], rtol=1e-8) and abs(k[2]) < 1e-8 * k[0]
    # First-order thickness correction to Stoney's equation.
    hf = 1e-3 * H_SUB
    k = laminate_curvature(wafer_stiffness(wafer), film_stiffness(M_FILM),
                           hf, 0.0, 0.0, -1e-3)[0]
    thin = 6 * M_FILM * hf * 1e-3 / (ms * H_SUB**2)
    # The neglected next term is of relative size 1e-3 here.
    assert abs((k / thin - 1) / 1e-3 - (1 - 4 * M_FILM / ms)) < 2e-3

# Recovery of both film constants from undisturbed curvature data.
k_si, k_gaas = simulate(SI), simulate(GAAS)
s_si, s_gaas = slope(stoney_stress(SI, k_si)), slope(stoney_stress(GAAS, k_gaas))
base = invert(s_si, s_gaas)
assert abs(base[0] / M_FILM - 1) < 4e-3      # Stoney error of order h_f/h_s
assert abs(base[1] - A_FILM) < 0.02e-6
eta = H_FILM / H_SUB
factors = [1 + eta * (1 - 4 * base[0] / wafer_modulus(w)) for w in (SI, GAAS)]
corrected = invert(s_si / factors[0], s_gaas / factors[1])
assert abs(corrected[0] / M_FILM - 1) < 1e-4
assert abs(corrected[1] - A_FILM) < 0.001e-6

# With constant expansions, one wafer cannot tell these two films apart;
# the second wafer can.
rival_m = 2 * M_FILM
rival_a = SI["alpha"] - (SI["alpha"] - A_FILM) / 2
rival_si = slope(simulate(SI, modulus=rival_m, expansion=rival_a))
rival_gaas = slope(simulate(GAAS, modulus=rival_m, expansion=rival_a))
assert abs(rival_si / slope(k_si) - 1) < 2e-3
assert abs(rival_gaas / slope(k_gaas) - 1) > 0.1

# Noise propagation against random sampling of complete measurements.
noise = 2e-5
slope_noise = noise / np.sqrt(np.sum((TEMPS - T_MID)**2))
ds1, ds2 = stoney_stress(SI, slope_noise), stoney_stress(GAAS, slope_noise)
da = SI["alpha"] - GAAS["alpha"]
err_m = np.hypot(ds1, ds2) / abs(da)
err_a = np.hypot((GAAS["alpha"] - A_FILM) * ds1,
                 (SI["alpha"] - A_FILM) * ds2) / abs(M_FILM * da)
rng = np.random.default_rng(7)
noisy = [stoney_stress(w, k[:, None] + noise * rng.standard_normal((TEMPS.size, 20000)))
         for w, k in ((SI, k_si), (GAAS, k_gaas))]
sample_m, sample_a = invert(slope(noisy[0]), slope(noisy[1]))
# Sampling scatter is about 0.5 %, and the formula is first order in the noise.
assert abs(sample_m.std() / err_m - 1) < 0.04
assert abs(sample_a.std() / err_a - 1) < 0.04

# A common film thickness error rescales the modulus and spares the expansion.
thicker = infer_disturbed(h_film=1.05 * H_FILM)
assert abs(thicker[0] / base[0] - 1.05) < 1e-3
assert abs(thicker[1] - base[1]) < 0.005e-6
one_thicker = infer(k_si, simulate(GAAS, h_film=1.01 * H_FILM))

# A common stress drift spares the modulus and shifts the expansion.
drift = 1e6 / SPAN
drifted = infer_disturbed(drift=drift)
assert abs(drifted[0] / base[0] - 1) < 1e-3
assert abs(drifted[1] - base[1] + drift / M_FILM) < 0.005e-6

# Film modulus changing with temperature: bias of slopes, and its cure for
# noise-free data and equal elastic strain at deposition on both wafers.
# Curvature noise of 2e-5/m would scatter the cured a_f by more than this bias.
film_tc = -2e-4
soft_si, soft_gaas = simulate(SI, film_tc=film_tc), simulate(GAAS, film_tc=film_tc)
soft = infer(soft_si, soft_gaas)
m_prime = film_tc * M_FILM
m_biased = M_FILM + m_prime * (T_MID - T_DEP)
a_biased = A_FILM - m_prime * STRAIN_DEP / m_biased
assert abs(soft[0] / m_biased - 1) < 4e-3
assert abs(soft[1] - a_biased) < 0.02e-6
stress_si, stress_gaas = stoney_stress(SI, soft_si), stoney_stress(GAAS, soft_gaas)
m_of_t = (stress_si - stress_gaas) / (da * (TEMPS - T_DEP))
m_true = M_FILM * (1 + film_tc * (TEMPS - T_MID))
a_cured = SI["alpha"] - slope(stress_si / m_of_t)
assert np.max(np.abs(m_of_t / m_true - 1)) < 4e-3
assert abs(a_cured - A_FILM) < 0.03e-6

# Heat flow through the wafer adds curvature alpha * flux / conductivity.
hot_si, hot_gaas = simulate(SI, emissivity=1.0), simulate(GAAS, emissivity=1.0)
flux_end = const.Stefan_Boltzmann * (TEMPS[-1]**4 - T_ROOM**4)
bend_gaas = GAAS["alpha"] * flux_end / GAAS["conductivity"]
assert abs((hot_gaas[-1] - k_gaas[-1]) / bend_gaas - 1) < 0.01
radiating = infer(hot_si, hot_gaas)

wafer_tc = -1e-4
wafer_soft = infer_disturbed(wafer_tc=wafer_tc)
a_si_room = 2.6e-6
room_value = infer(k_si, k_gaas, a1=a_si_room)
radius = 50e-3
deflection = max(k_si[0], k_gaas[0]) * radius**2 / 2

print("INPUTS (rough typical values)")
show("film thickness", H_FILM * 1e6, "um")
show("wafer thickness, both", H_SUB * 1e6, "um")
show("film biaxial modulus put in", M_FILM / 1e9, "GPa")
show("film expansion put in", A_FILM * 1e6, "ppm/K")
show("film Poisson ratio", NU_FILM)
for name, w in (("Si", SI), ("GaAs", GAAS)):
    print(f"{name} c11, c12, c44: {w['c11']/1e9:.0f}, {w['c12']/1e9:.0f}, "
          f"{w['c44']/1e9:.0f} GPa")
    show(f"{name} expansion", w["alpha"] * 1e6, "ppm/K")
    show(f"{name} heat conductivity", w["conductivity"], "W/(m K)")
print(f"temperatures: {TEMPS.size} from {TEMPS[0]:.0f} to {TEMPS[-1]:.0f} K")
show("deposition temperature", T_DEP, "K")
show("elastic strain at deposition", STRAIN_DEP)
print("RESULTS")
for name, w, k, s in (("Si", SI, k_si, s_si), ("GaAs", GAAS, k_gaas, s_gaas)):
    show(f"{name} (001) biaxial modulus", wafer_modulus(w) / 1e9, "GPa", ".2f")
    show(f"{name} curvature at 300 K", k[0] * 1e3, "1e-3/m", ".4f")
    show(f"{name} curvature at 450 K", k[-1] * 1e3, "1e-3/m", ".4f")
    show(f"{name} curvature slope", slope(k) * 1e6, "1e-6/(m K)", ".3f")
    show(f"{name} film stress at 300 K", stoney_stress(w, k[0]) / 1e6, "MPa", ".2f")
    show(f"{name} stress slope S", s / 1e3, "kPa/K", ".3f")
show_pair("two-wafer result", base)
print(f"thickness-corrected: M_f {corrected[0]/1e9:.5f} GPa, "
      f"a_f {corrected[1]*1e6:.5f} ppm/K")
show("corrected M_f converted", corrected[0] * const.angstrom**3 / const.e,
     "eV/angstrom^3", ".5f")
print(f"rival film: M_f {rival_m/1e9:.1f} GPa, a_f {rival_a*1e6:.2f} ppm/K")
show("rival slope on Si", rival_si * 1e6, "1e-6/(m K)", ".3f")
show("rival slope on GaAs", rival_gaas * 1e6, "1e-6/(m K)", ".3f")
show("curvature noise per reading", noise * 1e3, "1e-3/m")
print(f"noise error, formula: {err_m/1e9:.3f} GPa, {err_a*1e6:.3f} ppm/K")
print(f"noise error, sampled: {sample_m.std()/1e9:.3f} GPa, "
      f"{sample_a.std()*1e6:.3f} ppm/K")
print("NEGLECTED EFFECTS (apparent film constants)")
show_pair("film 5 % thicker on both", thicker)
show_pair("film 1 % thicker on GaAs only", one_thicker)
show_pair("stress drift 1 MPa over range", drifted)
show_pair(f"film modulus {film_tc*1e4:.0f}e-4 per K", soft)
print(f"cured: M_f(300 K) {m_of_t[0]/1e9:.3f}, M_f(450 K) {m_of_t[-1]/1e9:.3f} GPa")
print(f"true: M_f(300 K) {m_true[0]/1e9:.3f}, M_f(450 K) {m_true[-1]/1e9:.3f} GPa")
show("cured a_f", a_cured * 1e6, "ppm/K", ".3f")
show_pair(f"wafer moduli {wafer_tc*1e4:.0f}e-4 per K", wafer_soft)
show("black-body net flux at 450 K", flux_end, "W/m^2", ".0f")
show("GaAs curvature from that flux", bend_gaas * 1e3, "1e-3/m", ".4f")
show_pair("black-body heat flow", radiating)
show_pair(f"Si expansion taken as {a_si_room*1e6:.1f} ppm/K", room_value)
print(f"largest deflection, radius {radius*1e3:.0f} mm: {deflection*1e6:.2f} um")
print("no test failed")
```

Running it gives:

```
INPUTS (rough typical values)
film thickness: 1 um
wafer thickness, both: 500 um
film biaxial modulus put in: 10 GPa
film expansion put in: 12 ppm/K
film Poisson ratio: 0.25
Si c11, c12, c44: 166, 64, 80 GPa
Si expansion: 3 ppm/K
Si heat conductivity: 110 W/(m K)
GaAs c11, c12, c44: 119, 54, 59 GPa
GaAs expansion: 6 ppm/K
GaAs heat conductivity: 35 W/(m K)
temperatures: 16 from 300 to 450 K
deposition temperature: 675 K
elastic strain at deposition: 0.002
RESULTS
Si (001) biaxial modulus: 180.65 GPa
Si curvature at 300 K: 7.1520 1e-3/m
Si curvature at 450 K: 5.3557 1e-3/m
Si curvature slope: -11.975 1e-6/(m K)
Si film stress at 300 K: 53.83 MPa
Si stress slope S: -90.140 kPa/K
GaAs (001) biaxial modulus: 123.99 GPa
GaAs curvature at 300 K: 8.2375 1e-3/m
GaAs curvature at 450 K: 6.4931 1e-3/m
GaAs curvature slope: -11.629 1e-6/(m K)
GaAs film stress at 300 K: 42.56 MPa
GaAs stress slope S: -60.081 kPa/K
two-wafer result: M_f 10.020 GPa, a_f 11.996 ppm/K
thickness-corrected: M_f 10.00000 GPa, a_f 11.99999 ppm/K
corrected M_f converted: 0.06242 eV/angstrom^3
rival film: M_f 20.0 GPa, a_f 7.50 ppm/K
rival slope on Si: -11.970 1e-6/(m K)
rival slope on GaAs: -5.811 1e-6/(m K)
curvature noise per reading: 0.02 1e-3/m
noise error, formula: 0.330 GPa, 0.234 ppm/K
noise error, sampled: 0.331 GPa, 0.235 ppm/K
NEGLECTED EFFECTS (apparent film constants)
film 5 % thicker on both: M_f 10.522 GPa, a_f 11.996 ppm/K
film 1 % thicker on GaAs only: M_f 9.819 GPa, a_f 12.180 ppm/K
stress drift 1 MPa over range: M_f 10.019 GPa, a_f 11.330 ppm/K
film modulus -2e-4 per K: M_f 10.621 GPa, a_f 12.373 ppm/K
cured: M_f(300 K) 10.174, M_f(450 K) 9.875 GPa
true: M_f(300 K) 10.150, M_f(450 K) 9.850 GPa
cured a_f: 11.999 ppm/K
wafer moduli -1e-4 per K: M_f 9.719 GPa, a_f 11.791 ppm/K
black-body net flux at 450 K: 1866 W/m^2
GaAs curvature from that flux: 0.3199 1e-3/m
black-body heat flow: M_f 12.806 GPa, a_f 9.842 ppm/K
Si expansion taken as 2.6 ppm/K: M_f 8.841 GPa, a_f 12.796 ppm/K
largest deflection, radius 50 mm: 10.30 um
no test failed
```
